**Volume and bulk-modulus shifts from a smooth energy error**

The program tests the first-order results \(\Delta V/V_0=-D'/B_0\) and \(\Delta B=V_0D''+B_0'D'\). Here \(D(V)\) is the energy error per atom, its primes are volume derivatives at the reference equilibrium volume \(V_0\), \(B_0\) is the reference bulk modulus, and \(B_0'\) is its pressure derivative. The program asserts agreement with direct numerical minimization for Birch–Murnaghan and Vinet reference curves, and checks how the remainders scale with the strength of the error. For the model pair error with a decay length of 0.4 Å, the first-order shifts are 0.0488 Å³ and −0.316 GPa. Further assertions confirm that the modulus shift, in the limit of a weak error, changes sign at a decay length near 0.265 Å, and that the worst-case noise of a three-volume estimate follows the derived bound. The output also shows that a ripple of only 0.1 meV with a period of 1 Å³ lowers the bulk modulus by 12.65 GPa.

## Program and output

```python
"""
Result under test: a smooth energy error D(V) added to a reference curve E(V)
shifts the equilibrium volume and bulk modulus, to first order, by
    dV/V0 = -D'(V0)/B0,      dB = V0*D''(V0) + B0p*D'(V0).
V0: reference equilibrium volume per atom; B0 = V0*E''(V0): bulk modulus;
B0p = dB/dP at V0; primes on D and E: volume derivatives.
Internal units: eV and angstrom; moduli are printed in GPa.
The direct side minimizes E + D numerically and differentiates it there.
"""
from itertools import product
import mpmath as mp
from scipy import constants

mp.mp.dps = 40
GPA = mp.mpf(constants.e) * mp.mpf(10)**21   # GPa per eV/angstrom^3
V0 = mp.mpf(20)
B0 = 100 / GPA
B0p = mp.mpf('4.5')
A = mp.mpf('0.002')                          # pair error at d0, eV
L = mp.mpf('0.4')                            # decay length, angstrom


def birch_murnaghan(v):
    s = (V0 / v)**(mp.mpf(2) / 3)
    return 9 * V0 * B0 / 16 * ((s - 1)**3 * B0p + (s - 1)**2 * (6 - 4 * s))


def vinet(v):
    x = (v / V0)**(mp.mpf(1) / 3)
    eta = 3 * (B0p - 1) / 2
    return 9 * B0 * V0 / eta**2 * (1 - (1 - eta * (1 - x)) * mp.exp(eta * (1 - x)))


def distance(v):
    """Nearest-neighbour distance of an fcc crystal, volume v per atom."""
    return (mp.sqrt(2) * v)**(mp.mpf(1) / 3)


d0 = distance(V0)


def pair_error(length):
    """Six pairs per atom, each with an exponentially decaying error."""
    return lambda v: 6 * A * mp.exp(-(distance(v) - d0) / length)


def direct_shifts(reference, error, strength=1):
    """Volume and modulus shifts from numerical minimization."""
    def total(v):
        return reference(v) + strength * error(v)
    v1 = mp.findroot(lambda v: mp.diff(total, v),
                     (V0 * mp.mpf('0.999'), V0 * mp.mpf('1.001')))
    return v1 - V0, v1 * mp.diff(total, v1, 2) - B0


def linear_shifts(first, second):
    return -V0 * first / B0, V0 * second + B0p * first


def show(label, value, unit="", digits=4):
    print(f"{label}: {float(value):.{digits}f} {unit}".rstrip())


# Reference curves: check minimum, modulus and dB/dP from the definitions
for curve in (birch_murnaghan, vinet):
    e2, e3 = mp.diff(curve, V0, 2), mp.diff(curve, V0, 3)
    assert abs(mp.diff(curve, V0)) < mp.mpf('1e-25')
    assert abs(V0 * e2 / B0 - 1) < mp.mpf('1e-20')
    slope_B = mp.diff(lambda v: v * mp.diff(curve, v, 2), V0)
    slope_P = mp.diff(lambda v: -mp.diff(curve, v), V0)
    assert abs(slope_B / slope_P - B0p) < mp.mpf('1e-10')
    assert abs(e3 + (1 + B0p) * B0 / V0**2) < mp.mpf('1e-15')

# Derivatives of the pair error: closed form against numerical derivatives
error = pair_error(L)
g = d0 / (3 * V0 * L)
D1 = -6 * A * g
D2 = 6 * A * (g**2 + 2 * d0 / (9 * V0**2 * L))
assert abs(D1 / mp.diff(error, V0) - 1) < mp.mpf('1e-15')
assert abs(D2 / mp.diff(error, V0, 2) - 1) < mp.mpf('1e-15')

# First-order result against direct minimization, two reference curves
dV_lin, dB_lin = linear_shifts(D1, D2)
u, w = -D1 / B0, V0 * D2 / B0
dV_second = V0 * (u - w * u + (1 + B0p) * u**2 / 2)
direct = {}
for name, curve in (("Birch-Murnaghan", birch_murnaghan), ("Vinet", vinet)):
    dV, dB = direct_shifts(curve, error)
    direct[name] = (dV, dB)
    assert abs(dV / dV_lin - 1) < 0.02
    assert abs(dB - dB_lin) * GPA < 0.03
    # Remainders must fall as the proper power of the error strength
    rest = []
    for s in (mp.mpf('1e-4'), mp.mpf('5e-5')):
        dVs, dBs = direct_shifts(curve, error, s)
        second = V0 * (s * u - s**2 * w * u + (1 + B0p) * (s * u)**2 / 2)
        rest.append((dVs - s * dV_lin, dBs - s * dB_lin, dVs - second))
    ratios = [a / b for a, b in zip(*rest)]
    assert abs(ratios[0] - 4) < 0.05
    assert abs(ratios[1] - 4) < 0.05
    assert abs(ratios[2] - 8) < 0.1

# Relocation part: unperturbed modulus read at the shifted volume
v1 = V0 + direct["Birch-Murnaghan"][0]
relocation = v1 * mp.diff(birch_murnaghan, v1, 2) - B0
assert abs(relocation / (B0p * D1) - 1) < 0.03
length_direct = (v1 / V0)**(mp.mpf(1) / 3) - 1
assert abs(length_direct / (u / 3) - 1) < 0.02

print("MODEL AND ERROR DERIVATIVES")
show("V0 per atom", V0, "angstrom^3", 1)
show("B0", B0 * GPA, "GPa", 1)
show("B0 pressure derivative", B0p, "", 1)
show("1 eV/angstrom^3", GPA, "GPa", 3)
show("pair error A", 1000 * A, "meV", 1)
show("decay length l", L, "angstrom", 1)
show("neighbour distance d0", d0, "angstrom")
show("D(V0) per atom", 1000 * error(V0), "meV", 2)
show("D'(V0)", 1000 * D1, "meV/angstrom^3")
show("D''(V0)", 1000 * D2, "meV/angstrom^6")
show("D'(V0) as modulus unit", D1 * GPA, "GPa")
show("u = -D'/B0", 100 * u, "percent")
show("w = V0 D''/B0", 100 * w, "percent")
print("SHIFTS")
show("dV first order", dV_lin, "angstrom^3", 5)
show("dV second order", dV_second, "angstrom^3", 5)
for name, (dV, dB) in direct.items():
    show("dV direct, " + name, dV, "angstrom^3", 5)
show("da/a first order", 100 * u / 3, "percent")
show("da/a direct, Birch-Murnaghan", 100 * length_direct, "percent")
show("curvature part V0 D''", V0 * D2 * GPA, "GPa")
show("relocation part B0' D'", B0p * D1 * GPA, "GPa")
show("relocation part direct, Birch-Murnaghan", relocation * GPA, "GPa")
show("dB first order", dB_lin * GPA, "GPa")
for name, (dV, dB) in direct.items():
    show("dB direct, " + name, dB * GPA, "GPa")

# Range of the error decides the sign of dB
print("RANGE OF THE ERROR")
critical = d0 / (3 * B0p - 2)
short = mp.mpf('0.2')
short_error = pair_error(short)
S1 = -2 * A * d0 / (V0 * short)
short_formula = -S1 * (d0 / (3 * short) + mp.mpf(2) / 3 - B0p)
short_dV, short_dB = direct_shifts(birch_murnaghan, short_error)
assert short_dV > 0 and short_dB > 0 and direct["Birch-Murnaghan"][1] < 0
tiny = mp.mpf('1e-5')
tiny_dB = direct_shifts(birch_murnaghan, short_error, tiny)[1] / tiny
assert abs(tiny_dB / short_formula - 1) < 0.001
for factor, sign in ((mp.mpf('0.99'), 1), (mp.mpf('1.01'), -1)):
    near = direct_shifts(birch_murnaghan, pair_error(factor * critical), tiny)[1]
    assert sign * near > 0
show("crossover decay length", critical, "angstrom")
show("short decay length", short, "angstrom", 1)
show("short range: dV first order", -V0 * S1 / B0, "angstrom^3")
show("short range: dV direct", short_dV, "angstrom^3")
show("short range: dB first order", short_formula * GPA, "GPa")
show("short range: dB direct", short_dB * GPA, "GPa")

# Three sampled energy differences, with a bounded uncertainty in each
print("THREE-VOLUME TEST")
noise = mp.mpf('1e-5')
show("uncertainty of each energy difference", 1000 * noise, "meV", 2)


def sampled_shifts(low, middle, high, h):
    step = h * V0
    return linear_shifts((high - low) / (2 * step),
                         (high - 2 * middle + low) / step**2)


for h in (mp.mpf('0.02'), mp.mpf('0.05')):
    samples = [error(V0 * (1 + k * h)) for k in (-1, 0, 1)]
    dV_s, dB_s = sampled_shifts(*samples, h)
    assert abs(dV_s / dV_lin - 1) < 0.02
    assert abs(dB_s - dB_lin) * GPA < 0.03
    worst = max(abs(sampled_shifts(*[e + sign * noise for e, sign
                                     in zip(samples, signs)], h)[1] - dB_s)
                for signs in product((-1, 1), repeat=3))
    bound = 4 * noise / (h**2 * V0)
    assert abs(worst / bound - 1) < mp.mpf('1e-15')
    tag = f"h = {float(h):.2f}: "
    show(tag + "dV", dV_s, "angstrom^3", 5)
    show(tag + "dB", dB_s * GPA, "GPa")
    show(tag + "worst noise in dB", worst * GPA, "GPa")

# A tiny but rapidly varying error
print("RIPPLE")
ripple_a, period = mp.mpf('1e-4'), mp.mpf(1)
ripple_dV, ripple_dB = direct_shifts(
    birch_murnaghan, lambda v: ripple_a * mp.cos(2 * mp.pi * (v - V0) / period))
ripple_formula = -V0 * ripple_a * (2 * mp.pi / period)**2
assert abs(ripple_dV) < mp.mpf('1e-15')
assert abs(ripple_dB / ripple_formula - 1) < mp.mpf('1e-10')
show("ripple amplitude", 1000 * ripple_a, "meV", 1)
show("ripple period", period, "angstrom^3", 1)
show("ripple dB direct", ripple_dB * GPA, "GPa", 2)

print("verified")
```

Running it gives:

```
MODEL AND ERROR DERIVATIVES
V0 per atom: 20.0 angstrom^3
B0: 100.0 GPa
B0 pressure derivative: 4.5
1 eV/angstrom^3: 160.218 GPa
pair error A: 2.0 meV
decay length l: 0.4 angstrom
neighbour distance d0: 3.0468 angstrom
D(V0) per atom: 12.00 meV
D'(V0): -1.5234 meV/angstrom^3
D''(V0): 0.2442 meV/angstrom^6
D'(V0) as modulus unit: -0.2441 GPa
u = -D'/B0: 0.2441 percent
w = V0 D''/B0: 0.7824 percent
SHIFTS
dV first order: 0.04882 angstrom^3
dV second order: 0.04876 angstrom^3
dV direct, Birch-Murnaghan: 0.04876 angstrom^3
dV direct, Vinet: 0.04876 angstrom^3
da/a first order: 0.0814 percent
da/a direct, Birch-Murnaghan: 0.0812 percent
curvature part V0 D'': 0.7824 GPa
relocation part B0' D': -1.0984 GPa
relocation part direct, Birch-Murnaghan: -1.0912 GPa
dB first order: -0.3159 GPa
dB direct, Birch-Murnaghan: -0.3143 GPa
dB direct, Vinet: -0.3150 GPa
RANGE OF THE ERROR
crossover decay length: 0.2649 angstrom
short decay length: 0.2 angstrom
short range: dV first order: 0.0976 angstrom^3
short range: dV direct: 0.0962 angstrom^3
short range: dB first order: 0.6076 GPa
short range: dB direct: 0.5896 GPa
THREE-VOLUME TEST
uncertainty of each energy difference: 0.01 meV
h = 0.02: dV: 0.04886 angstrom^3
h = 0.02: dB: -0.3164 GPa
h = 0.02: worst noise in dB: 0.8011 GPa
h = 0.05: dV: 0.04907 angstrom^3
h = 0.05: dB: -0.3187 GPa
h = 0.05: worst noise in dB: 0.1282 GPa
RIPPLE
ripple amplitude: 0.1 meV
ripple period: 1.0 angstrom^3
ripple dB direct: -12.65 GPa
verified
```
